# The Half-Filled Hubbard Tetrahedron and Its Collinear Determinants

## Problem

A vacancy in a tetrahedral crystal leaves four equivalent dangling bonds. Model them by four orthonormal orbitals at the corners of a regular tetrahedron, holding four electrons, with

$$H=T+UD,\qquad T=-t\sum_{i\ne j,\sigma}c^\dagger_{i\sigma}c_{j\sigma},\qquad D=\sum_i n_{i\uparrow}n_{i\downarrow},$$

where $t>0$ and $U>0$. Spins are in units of $\hbar$.

1. Find the levels for $U\gg t$, with their spins and degeneracies.
2. Find the lowest singlet and triplet energies for any $U$, and decide which is lower.
3. Can a collinear unrestricted determinant, in which each orbital is purely spin up or spin down, equal one of the lowest states? Treat closed shells too.
4. Describe the best unrestricted determinant at large $U$.
5. Evaluate the results for $t=0.25$ eV and $U=3$ eV, rough values for the carbon dangling bonds around a neutral silicon vacancy in cubic SiC. Estimate what the model leaves out.

## Solution

### 1. Strong repulsion

At $t=0$ the lowest states have one electron per site. These $2^4=16$ covalent states comprise two singlets, three triplets and one quintet: $2+9+5=16$. Hopping splits them in second order.

Take one bond $ij$. The hop operator replaces $c_i^\dagger$ by $c_j^\dagger$ and vice versa. On a triplet pair it gives zero, by the Pauli principle. On the singlet pair $s=(c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}-c^\dagger_{i\downarrow}c^\dagger_{j\uparrow})/\sqrt2$ both terms add:

$$T_{ij}\,s=-\sqrt2\,t\,(c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}+c^\dagger_{j\uparrow}c^\dagger_{j\downarrow}),$$

whose squared norm is $4t^2$. The intermediate state has one doubly occupied and one empty site. A single hop can restore single occupancy only along the same bond, so different bonds do not interfere. With $P$ the projector on covalent states and $\tfrac14-\mathbf S_i\cdot\mathbf S_j$ the singlet projector of a pair,

$$PT^2P=4t^2\sum_{i<j}\left(\tfrac14-\mathbf S_i\cdot\mathbf S_j\right). \tag{1}$$

The energy denominator is $U$, so

$$H_{\rm eff}=-\frac{PT^2P}{U}=J\sum_{i<j}\left(\mathbf S_i\cdot\mathbf S_j-\tfrac14\right),\qquad J=\frac{4t^2}{U}.$$

All six bonds are equal, and squaring the total spin gives $\sum_{i<j}\mathbf S_i\cdot\mathbf S_j=\tfrac12[S(S+1)-3]$. Subtracting $6/4$ yields

$$E_{S=0}=-3J=-\frac{12t^2}{U},\qquad E_{S=1}=-2J=-\frac{8t^2}{U},\qquad E_{S=2}=0.$$

The lowest level is therefore two degenerate singlets.

The degeneracy is orbital. Let a site exchange act on the orbital labels. It gives $+1$ on a singlet pair and $-1$ on a triplet pair. The two singlets can be chosen with $S_{12}=S_{34}=0$ or $S_{12}=S_{34}=1$, so exchange (12) has trace $0$ and the double exchange (12)(34) has trace $2$. Exchange (13) turns the first state into one with singlet pairs 32 and 14, which is not a multiple of it. The two states therefore mix under the group and form the two-dimensional representation $E$ of $T_d$. Tetrahedral symmetry protects their degeneracy at every order in $t/U$.

### 2. The levels at any repulsion

**Singlets of type $E$.** For $D=1$, a singlet is labelled by the doubly occupied site and the empty site: 12 states. An ordered pair of sites is left fixed by the identity (12 pairs) and by single exchanges (2 pairs each). As $\chi_E=2$ for the identity and $0$ for a single exchange, $E$ occurs $12\cdot2/24=1$ time. For $D=2$ there are 6 singlets, with characters 6 for the identity and 2 for each of the three double exchanges, where $\chi_E=2$. Thus $E$ occurs $(6\cdot2+3\cdot2\cdot2)/24=1$ time. Together with the covalent pair, each row of $E$ has one state for each of $D=0,1,2$.

One hop changes $D$ by at most one, and no single hop connects two $D=0$ states or two $D=2$ states. The block is

$$\begin{pmatrix}0&a&0\\a&U+h&b\\0&b&2U\end{pmatrix}.$$

Free electrons fix $h$ and $b$. The one-electron levels are $a_1$ at $-3t$ and three $t_2$ orbitals at $+t$. The configuration $a_1^2t_2^2$ has energy $-4t$ and contains one $E$ singlet, since the symmetric square of $T_2$ is $A_1+E+T_2$. The configuration $t_2^4$, two holes in $t_2$, gives one at $+4t$. The third must come from $a_1t_2^3$, at $0$. At $U=0$ the trace then gives $h=0$, and the trace of the square gives $2(a^2+b^2)=32t^2$. From (1), $a^2=4t^2(\tfrac32+\tfrac32)=12t^2$, hence $b^2=4t^2$. The characteristic equation is

$$P_0(E)=E(E-U)(E-2U)-16t^2E+24t^2U=0. \tag{2}$$

With $x=E-U$ it becomes $x^3-(U^2+16t^2)x+8t^2U=0$. Put $x=-2r\cos\varphi$ with $3r^2=U^2+16t^2$. Since $4\cos^3\varphi-3\cos\varphi=\cos3\varphi$, the equation reduces to $2r^3\cos3\varphi=8t^2U$, and the lowest root is

$$E_0=U-2r\cos\left[\tfrac13\arccos\frac{4t^2U}{r^3}\right],\qquad r=\sqrt{\frac{U^2+16t^2}{3}}. \tag{3}$$

**Triplets of type $T_1$.** Covalent triplets with $M=1$ have one down spin among four sites, less the quintet combination. Including the fermion sign, their character is the permutation's parity times (number of fixed sites $-1$), which is that of $T_1$. For $D=1$, the triplet on the two singly occupied sites changes sign when they are exchanged. The characters are $12$ for the identity and $-2$ for each of six exchanges, where $\chi_{T_1}=3$ and $-1$. Thus $T_1$ occurs $(36+12)/24=2$ times. There is no triplet with $D=2$.

Choose the first $D=1$ state as the one reached from the covalent state. The diagonal is $0,\;U+h,\;U+h'$, with couplings $a$ and $c$. Free electrons give $T_1$ triplets at $-4t,0,4t$, because the antisymmetric square of $T_2$ is $T_1$. At $U=0$ the trace gives $h'=-h$, and the vanishing determinant, $-a^2h'=0$, gives $h=0$. From (1), $a^2=4t^2(\tfrac32+\tfrac12)=8t^2$, and $a^2+c^2=16t^2$ leaves $c^2=8t^2$. Therefore

$$P_1(E)=E(E-U)^2-16t^2E+8t^2U=0. \tag{4}$$

**Order of the two.** Let $E_1$ be the lowest root of (4). Subtracting the cubics,

$$P_0(E_1)=P_0(E_1)-P_1(E_1)=U\,[16t^2-E_1(E_1-U)].$$

The bracket is positive if $E_1$ lies between the roots of $e(e-U)=16t^2$. The lower one is $e_*=\tfrac12(U-\sqrt{U^2+64t^2})<0$. The roots of (4) have product $-8t^2U<0$ and sum $2U>0$, so exactly one is negative, and it is $E_1$. Using $e_*(e_*-U)=16t^2$,

$$P_1(e_*)=16t^2(e_*-U)-16t^2e_*+8t^2U=-8t^2U<0,$$

which places $e_*$ below $E_1$. Since $E_1<0$ is also below the upper, positive root, $P_0(E_1)>0$. As $P_0\to-\infty$ for $E\to-\infty$, it has a root below $E_1$. The $E$ singlet lies below the $T_1$ triplets for every $U>0$.

This proof compares two symmetry types. For the rest, diagonalization of all 70 four-electron states at nine ratios $U/t$ from 0.1 to 100 found the $E$ singlet pair lowest and the $T_1$ triplet next each time.

**Large $U$.** Insert $E=-12t^2/U+\gamma t^4/U^3$ in (2). The terms of order $t^4/U$ give $2\gamma-3\cdot144+16\cdot12=0$, so $\gamma=120$. For (4), with $-8t^2/U$, they give $\gamma-2\cdot64+16\cdot8=0$, so $\gamma=0$. To this order the gap is

$$E_1-E_0\simeq\frac{4t^2}{U}-\frac{120t^4}{U^3}.$$

### 3. Why no collinear determinant fits

A determinant with unequal numbers of up and down electrons has $S_z\ne0$ and cannot be a singlet. With two of each, let $P^\alpha,P^\beta$ project on the occupied up and down orbitals. At $S_z=0$, $\langle S^2\rangle=\langle S_+S_-\rangle$, and factorizing the expectation value gives

$$\langle S^2\rangle=\sum_{ij}\langle c^\dagger_{i\uparrow}c_{j\uparrow}\rangle\langle c_{i\downarrow}c^\dagger_{j\downarrow}\rangle=2-\mathrm{Tr}\,P^\alpha P^\beta. \tag{5}$$

This vanishes only if the two occupied spaces coincide. Collinear singlet determinants thus exist, but they are closed shells.

A closed shell has the wrong charge fluctuations. With $P^\alpha=P^\beta=P$ and $\sum_iP_{ii}=2$, the Cauchy inequality gives

$$\langle D\rangle=\sum_iP_{ii}^2\ge\tfrac14\Big(\sum_iP_{ii}\Big)^2=1.$$

In the exact pair, $D$ has the same value for every state, because $D$ is invariant under the group. That value is $dE_0/dU$. For small $U$, put $x=-4t+\delta$ in the cubic for $x$: to first order $32t^2\delta+8t^2U=0$, so $E_0=-4t+\tfrac34U$ and $\langle D\rangle\to\tfrac34$. The lowest eigenvalue of a matrix linear in $U$ is concave in $U$, so $\langle D\rangle$ cannot rise above $\tfrac34$. Since $\tfrac34<1$, no collinear determinant equals any state of the pair, at any $U>0$.

The closed-shell energy is at least $2(-3t+t)+U=U-4t$. The orbitals $(1,1,1,1)/2$ and $(1,1,-1,-1)/2$ reach this bound, as they have $P_{ii}=\tfrac12$. For $U>4t$ even the best closed shell lies above the quintet.

These statements concern a determinant taken as the wave function. In Kohn–Sham theory the determinant is an auxiliary object, and its $\langle S^2\rangle$ need not equal that of the interacting state.

### 4. The unrestricted determinant

At large $U$ each site holds one electron. In a collinear arrangement an antiparallel bond has mean energy $J(-\tfrac14-\tfrac14)=-J/2$ and a parallel bond has zero. Two up and two down spins give four antiparallel bonds, three and one give only three, so the first choice is the best collinear one. Non-collinear arrangements whose four moments add to zero tie with it at this order; a numerical search at $U/t=12$ and $40$ found non-collinear determinants of the same energy and none lower. Put up electrons on sites 1 and 2, down electrons on 3 and 4. By (5), $\langle S^2\rangle=2$. The state joins two spins of length 1 with $M=1$ and $M=-1$. Exchanging these $M$ values gives an orthogonal state; total spins 0 and 2 are even under the exchange and total spin 1 is odd, so the triplet weight is $w_1=\tfrac12$. Then $2w_1+6w_2=2$ gives $w_2=\tfrac16$ and $w_0=\tfrac13$. The mean energy is

$$\tfrac13(-3J)+\tfrac12(-2J)+\tfrac16\cdot0=-2J.$$

This equals the triplet energy, although the state is no triplet.

In a determinant the same energy arises from orbital relaxation. Keep $(1,-1,0,0)/\sqrt2$ for spin up and mix the even orbital:

$$\cos\theta\,\frac{(1,1,0,0)}{\sqrt2}+\sin\theta\,\frac{(0,0,1,1)}{\sqrt2},$$

with the site pairs interchanged for spin down. The odd orbital has energy $+t$ and the even one $-t-2t\sin2\theta$. Each site has densities $(1+\cos^2\theta)/2$ and $\sin^2\theta/2$ for its majority and minority spin. Hence

$$E(\theta)=-4t\sin2\theta+U\sin^2\theta\,(1+\cos^2\theta),\qquad \langle S^2\rangle=2-\sin^22\theta. \tag{6}$$

For small $\theta$, $E\simeq-8t\theta+2U\theta^2$, with minimum $-8t^2/U$ at $\theta=2t/U$.

The three ways of splitting the sites into pairs give three such determinants, each with a partner in which all spins are reversed and whose singlet part is the same up to a sign. At leading order their singlet parts span the whole $E$ space: each part is nonzero, and if all were parallel they would form a one-dimensional invariant space, which an irreducible pair excludes. Spanning the whole pair takes all six determinants, though a single singlet can be built from four. With the creation operators ordered by site, add each determinant to its partner, which removes the triplets, since these are odd under spin reversal. Then combine the three sums with coefficients that add to zero, which removes the quintet, the equal sum of all six.

### 5. Numbers for the vacancy model

Here $U/t=12$ and $J=4(0.25)^2/3=0.0833$ eV.

| Energy | eV |
|---|---|
| lowest singlets (two) | −0.2348 |
| lowest triplets | −0.1662 |
| best unrestricted determinant | −0.1644 |
| best closed shell | 2.00 |

Second order gives $-3J=-0.250$ eV for the singlets; the fourth-order term brings this to $-0.2326$ eV. The gap is $0.0686$ eV, about 18% below $J$.

The unrestricted determinant lies $0.0704$ eV above the exact level, 30% of the latter's magnitude. Its site moments $n_\uparrow-n_\downarrow$ are $\pm0.973$, whereas a singlet has none. In (6) the moment is $(1+\cos2\theta)/2$, so $\cos2\theta=0.946$ and $\langle S^2\rangle=1+0.946^2=1.895$, the computed value. The spin weights for $S=0,1,2$ are 0.351, 0.500 and 0.149.

The pair has $\langle D\rangle=0.069$, far from the closed-shell minimum of 1. A numerical search over collinear determinants found at most 0.41 of the weight inside the pair, and a search restricted to closed shells reached the same value. The determinant of lowest energy has a total singlet weight of only 0.351, so it is not the one that overlaps best.

**What the model omits.** An equal repulsion $V$ between all sites adds $V\sum_{i<j}n_in_j$. As $\sum_in_i^2=4+2D$, the sum is $(16-4-2D)/2=6-D$: $U$ becomes $U-V$, plus a constant. With the carbon sites set 3.08 angstrom apart as a model input, and a rough dielectric constant of 10, $V=0.47$ eV. The gap rises to 0.076 eV.

Direct exchange matters more. Its operator is $-2K\sum_{i<j}(\mathbf S_i\cdot\mathbf S_j+n_in_j/4)$. With $\sum_i\mathbf S_i^2=3-\tfrac32D$ it becomes

$$-K(S^2-3+\tfrac32D)-\tfrac K2(6-D)=-K(S^2+D).$$

It lowers triplets by $2K$ relative to singlets and replaces $U$ by $U-K$. The triplet becomes lowest at $K=0.0345$ eV. An unscreened estimate from orthogonalized carbon $sp^3$ hybrids gives $K=0.0326$ eV, which leaves a gap of 0.004 eV, or 0.011 eV with $V$ included. These figures come from a minimal basis and depend on the tails of the hybrids: in larger basis sets, Hartree–Fock orbitals of the open-shell triplet atom give $K$ of about 0.03 eV, while the more diffuse orbitals of a spin-restricted atom with evenly spread p electrons give about 0.05 eV, too large for a singlet ground state in this model. The compact STO-3G orbitals give only 0.007 eV. $K$ also falls quickly with distance: moving the carbons 10% outward, to 3.39 angstrom apart, lowers the first estimate from 0.033 to 0.018 eV, which at fixed $t$ and $U$ leaves a gap of 0.033 eV without $V$.

A tetragonal distortion splits the pair. Let bonds 12 and 34 have coupling $J_a$ and the other four $J_b$. For $S_{12}=S_{34}=0$ the two sums of $\mathbf S_i\cdot\mathbf S_j$ are $-\tfrac32$ and $0$; for $S_{12}=S_{34}=1$ they are $\tfrac12$ and $-2$. The splitting is $2|J_a-J_b|$. Raising two hoppings by 5% and lowering four by 2.5% gives 0.022 eV in the full diagonalization. At 300 K, $k_BT=0.026$ eV, and without $V$, $K$ or distortion the pair holds 76% of the population.

Of the omissions estimated here, exchange changes the gap most: including it turns the gap of 0.07 eV into values between about $+0.06$ and $-0.04$ eV, depending on the orbitals and the carbon distance used to estimate $K$, so even the sign is open. The model therefore does not settle the spin of the neutral vacancy's ground state. Pair hopping of size $K$ only moves the crossover from $K=0.0345$ to $0.0342$ eV, but adding all off-diagonal Coulomb integrals of the same hybrids, with their mean-field part absorbed in $t$, raises the 0.011 eV gap to about 0.025 eV. Band states and full lattice relaxation are also missing, and a vacancy that captures an electron from n-type material is no longer half filled. What carries over is conditional: where the ground state is this correlated $E$ singlet, one collinear determinant gives either the wrong spin or the wrong charge fluctuations. The main values used here are collected in the numerical output.

## Values computed for the example and the checks

```
hopping t (rough input) = 0.250 eV
on-site repulsion U (rough input) = 3.000 eV
ratio U/t = 12.00
J = 4t^2/U = 0.08333 eV
lowest singlet, state 1 = -0.234766 eV
lowest singlet, state 2 = -0.234766 eV
singlet from cosine formula = -0.234766 eV
lowest triplet = -0.166207 eV
singlet-triplet gap = 0.068559 eV
second-order singlet -3J = -0.250000 eV
second-order triplet -2J = -0.166667 eV
fourth-order singlet = -0.232639 eV
t^4/U^3 coefficient, singlet, U/t=100: 119.751
t^4/U^3 coefficient, triplet, U/t=100: 0.051
double occupancy D of the pair = 0.06931
smallest D of a closed shell = 1.00000
best closed-shell energy = 2.00000 eV
best unrestricted energy = -0.164354 eV
unrestricted minus exact = 0.070413 eV
unrestricted <S2> = 1.89497 hbar^2
n_up - n_down per site = 0.9730 0.9730 -0.9730 -0.9730
unrestricted weights S=0,1,2 = 0.35084 0.50000 0.14916
ideal uudd weights S=0,1,2 = 0.33333 0.50000 0.16667
largest closed-shell weight in pair = 0.4090
largest collinear weight in pair = 0.4090
lattice constant (rough input) = 4.36 angstrom
dangling-bond distance = 3.083 angstrom
dielectric constant (rough input) = 10.0
screened intersite repulsion V = 0.4671 eV
gap with U replaced by U-V = 0.07556 eV
exchange K that reverses the order = 0.03453 eV
carbon hybrid overlap = 0.1237
unscreened exchange K estimate = 0.03255 eV
triplet minus singlet with this K = 0.00392 eV
triplet minus singlet with V and K = 0.01094 eV
pair splitting, 5% hopping change = 0.02247 eV
temperature (input) = 300 K
thermal energy kT = 0.02585 eV
population of the singlet pair = 0.7590
```
